# Why purely thermal removal of fluorinated alumina needs a volatile-forming reaction at 573 K: a numerical check

```python
"""
Why AlF3 does not leave a surface at 573 K by itself, but can by ligand exchange.

Results under test:
  sublimation pressure   p_s = p0 exp(-H/(R T) + S/R)
  flux onto a surface    J   = p / sqrt(2 pi m k T), also the largest emission
  exchange product       p_x = 3 (p_s p_T^2)^(1/3)
for AlF3(solid) + 2 Al(CH3)3(gas) -> 3 AlF(CH3)2(gas), energy-neutral swaps.
H, S: sublimation enthalpy and entropy; p0: 1 bar; m: molecular mass;
p_T: pressure of Al(CH3)3. All material parameters are rough round values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

R, k_B, N_A = const.R, const.k, const.N_A
p0, torr = const.bar, const.torr

# Inputs (SI units)
T = 573.0
H, S = 300e3, 200.0
density = 3000.0
molar_AlF3, molar_product, molar_reagent = 0.08398, 0.07605, 0.07209
p_reagent = 0.1 * torr
layer, step_time = 0.05e-9, 10.0
useful_rate = layer / step_time
unit_volume = molar_AlF3 / density / N_A


def sublimation_pressure(temp, enthalpy=H):
    return p0 * np.exp(-enthalpy / (R * temp) + S / R)


def surface_flux(pressure, molar_mass, temp):
    return pressure / np.sqrt(2 * np.pi * molar_mass / N_A * k_B * temp)


def sublimation_rate(temp, enthalpy=H):
    p = sublimation_pressure(temp, enthalpy)
    return unit_volume * surface_flux(p, molar_AlF3, temp)


def exchange_pressure(temp, exchange_enthalpy=0.0):
    neutral = 3 * (sublimation_pressure(temp) * p_reagent**2) ** (1 / 3)
    return neutral * np.exp(-exchange_enthalpy / (3 * R * temp))


def exchange_rate(temp, exchange_enthalpy=0.0):
    p = exchange_pressure(temp, exchange_enthalpy)
    return unit_volume * surface_flux(p, molar_product, temp) / 3


# Test: Clapeyron equation with the solid's volume kept, from 1 bar down to T
T_one_bar = H / S
solid_molar_volume = molar_AlF3 / density


def clapeyron(temp, log_p):
    return H / (temp * (R * temp - np.exp(log_p) * solid_molar_volume))


path = solve_ivp(clapeyron, (T_one_bar, T), [np.log(p0)],
                 rtol=1e-10, atol=1e-10)
assert path.success
p_clapeyron = np.exp(path.y[0, -1])
p_s = sublimation_pressure(T)
# The solid's volume is about 2e-4 of the gas volume at 1 bar.
assert abs(p_clapeyron / p_s - 1) < 1e-3

# Test: flux from the Maxwell distribution of speeds and directions
thermal_speed = np.sqrt(k_B * T / (molar_AlF3 / N_A))
mean_speed = thermal_speed * quad(
    lambda u: u * np.sqrt(2 / np.pi) * u**2 * np.exp(-u**2 / 2), 0, np.inf)[0]
direction_mean = quad(lambda a: np.cos(a) * np.sin(a) / 2, 0, np.pi / 2)[0]
flux_quadrature = p_s / (k_B * T) * mean_speed * direction_mean
J_s = surface_flux(p_s, molar_AlF3, T)
assert abs(flux_quadrature / J_s - 1) < 1e-7

# Test: particles escaping a well balance those arriving from its vapour
well_depth = 12.0  # in units of k T


def one_way(u):
    return u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi)


u_escape = np.sqrt(2 * well_depth)
arriving = quad(one_way, 0, np.inf)[0]
escaping = np.exp(well_depth) * quad(one_way, u_escape, u_escape + 12,
                                     epsabs=0, epsrel=1e-10)[0]
assert abs(escaping / arriving - 1) < 1e-7


# Test: random ligand swaps, end members held fixed, no products at the start
def simulate_swaps(p_no_fluorine, p_three_fluorine):
    n = np.arange(4)

    def change(time, middle):
        a = np.array([p_no_fluorine, middle[0], middle[1], p_three_fluorine])
        fluorine = np.sum(a * n) / 3
        methyl = np.sum(a * (3 - n)) / 3
        result = []
        for j in (1, 2):
            gain = (a[j + 1] * (j + 1) * methyl
                    + a[j - 1] * (4 - j) * fluorine) / 3
            loss = a[j] * (j * methyl + (3 - j) * fluorine) / 3
            result.append(gain - loss)
        return result

    run = solve_ivp(change, (0, 1e4), [0.0, 0.0], method="LSODA",
                    rtol=1e-9, atol=1e-12)
    assert run.success
    return run.y[:, -1]


hot = np.array([1300.0, 1350.0])
simulated = []
for temp in hot:
    ratio = sublimation_pressure(temp) / p0
    one_F, two_F = simulate_swaps(1.0, ratio)
    assert abs(one_F / (3 * ratio ** (1 / 3)) - 1) < 1e-4
    assert abs(two_F / (3 * ratio ** (2 / 3)) - 1) < 1e-4
    simulated.append(one_F)
apparent_H = -R * np.diff(np.log(simulated))[0] / np.diff(1 / hot)[0]
assert abs(apparent_H / (H / 3) - 1) < 1e-3
swap_constant = one_F**3 / ratio
assert abs(swap_constant - 27) < 0.02

# Worked example: sublimation
rate_s = sublimation_rate(T)
shortfall = useful_rate / rate_s
T_needed = brentq(lambda t: np.log(sublimation_rate(t) / useful_rate), 500, 1200)
H_needed = brentq(lambda h: np.log(sublimation_rate(T, h) / useful_rate),
                  100e3, 300e3)
assert shortfall > 1e5

# Worked example: exchange
p_x = exchange_pressure(T)
J_x = surface_flux(p_x, molar_product, T)
rate_x = exchange_rate(T)
efficiency_needed = useful_rate / rate_x
E_limit = brentq(lambda e: np.log(exchange_rate(T, e) / useful_rate), 0, 300e3)
assert abs(E_limit - 3 * R * T * np.log(rate_x / useful_rate)) < 1.0
J_reagent = surface_flux(p_reagent, molar_reagent, T)
supply_ratio = J_reagent / (2 * J_x / 3)
assert rate_x > useful_rate and supply_ratio > 1

# Neglected effects, rough pairing enthalpies and entropies
pair_H, pair_S = 210e3, 150.0
reagent_pair_H, reagent_pair_S = 85e3, 175.0
K_pair = np.exp(pair_H / (R * T) - pair_S / R)
K_reagent_pair = np.exp(reagent_pair_H / (R * T) - reagent_pair_S / R)
AlF3_pair_ratio = K_pair * p_s / p0
product_pair_ratio = K_pair * p_x / p0
reagent_pair_ratio = K_reagent_pair * p_reagent / p0
disorder = 20e3
disorder_factor = np.exp(disorder / (R * T))
heat_capacity_change = -20.0
heat_capacity_factor = np.exp(quad(
    lambda t: heat_capacity_change * (t - T) / (R * t**2), T, T_needed)[0])
second_product_ratio = (p_s / p_reagent) ** (1 / 3)
assert AlF3_pair_ratio < 1e-3 and reagent_pair_ratio < 1e-2
assert rate_s * disorder_factor < 1e-3 * useful_rate
assert abs(heat_capacity_factor - 1) < 0.3 and second_product_ratio < 1e-2

nm = 1e-9
print("INPUTS (rough round values)")
print(f"temperature: {T:.0f} K")
print(f"sublimation enthalpy: {H/1e3:.0f} kJ/mol")
print(f"sublimation entropy: {S:.0f} J/(mol K)")
print(f"AlF3 density: {density/1e3:.1f} g/cm3")
print(f"AlF3 molar mass: {molar_AlF3*1e3:.2f} g/mol")
print(f"AlF(CH3)2 molar mass: {molar_product*1e3:.2f} g/mol")
print(f"Al(CH3)3 pressure: {p_reagent/torr:.2f} Torr")
print(f"layer to remove: {layer/nm:.2f} nm in {step_time:.0f} s")
print(f"useful rate: {useful_rate/nm:.4f} nm/s")
print("SUBLIMATION")
print(f"R T: {R*T/1e3:.3f} kJ/mol")
print(f"H/(R T): {H/(R*T):.2f}; S/R: {S/R:.2f}")
print(f"standard free energy H - T S: {(H-T*S)/1e3:.1f} kJ/mol")
print(f"temperature for 1 bar in this model: {T_one_bar:.0f} K")
print(f"monomer pressure: {p_s/torr:.2e} Torr")
print(f"Clapeyron integration: {p_clapeyron/torr:.2e} Torr")
print(f"largest emission flux: {J_s/1e4:.2e} per cm2 per s")
print(f"volume per AlF3 unit: {unit_volume/nm**3:.4f} nm3")
print(f"largest sublimation rate: {rate_s/nm:.2e} nm/s")
print(f"time to lose the layer: {layer/rate_s/const.year:.2f} years")
print(f"useful rate / sublimation rate: {shortfall:.2e}")
print(f"temperature for useful rate: {T_needed:.0f} K")
print(f"enthalpy for useful rate at 573 K: {H_needed/1e3:.0f} kJ/mol")
print("LIGAND EXCHANGE (energy-neutral swaps)")
print(f"simulated gas exchange constant: {swap_constant:.2f}")
print(f"simulated apparent enthalpy: {apparent_H/1e3:.1f} kJ/mol")
print(f"AlF(CH3)2 pressure: {p_x/torr:.2e} Torr")
print(f"pressure gain over AlF3 monomer: {p_x/p_s:.2e}")
print(f"largest product monomer flux: {J_x/1e4:.2e} per cm2 per s")
print(f"exchange rate ceiling, product monomers only: {rate_x/nm:.3f} nm/s")
print(f"monomer ceiling / useful rate: {rate_x/useful_rate:.1f}")
print(f"efficiency needed for useful rate, product monomers only: {efficiency_needed:.4f}")
print(f"tolerable exchange enthalpy, product monomers only: {E_limit/1e3:.1f} kJ/mol")
print(f"reagent arrival / reagent need at monomer ceiling: {supply_ratio:.1e}")
print("NEGLECTED EFFECTS (rough parameters)")
print(f"Al2F6 binding: {pair_H/1e3:.0f} kJ/mol, {pair_S:.0f} J/(mol K)")
print(f"Al2F6 / AlF3 pressure: {AlF3_pair_ratio:.1e}")
print(f"product pairs / monomers, same binding: {product_pair_ratio:.1e}")
print(f"reagent pair binding: {reagent_pair_H/1e3:.0f} kJ/mol, "
      f"{reagent_pair_S:.0f} J/(mol K)")
print(f"reagent pairs / monomers: {reagent_pair_ratio:.1e}")
print(f"disorder of {disorder/1e3:.0f} kJ/mol: rate times {disorder_factor:.0f}")
print(f"useful / sublimation rate with disorder: "
      f"{shortfall/disorder_factor:.1e}")
print(f"heat capacity change: {heat_capacity_change:.0f} J/(mol K)")
print(f"its pressure factor at {T_needed:.0f} K: {heat_capacity_factor:.2f}")
print(f"AlF2(CH3) / AlF(CH3)2 pressure: {second_product_ratio:.1e}")
print("every check passed")
```

Running it gives:

```
INPUTS (rough round values)
temperature: 573 K
sublimation enthalpy: 300 kJ/mol
sublimation entropy: 200 J/(mol K)
AlF3 density: 3.0 g/cm3
AlF3 molar mass: 83.98 g/mol
AlF(CH3)2 molar mass: 76.05 g/mol
Al(CH3)3 pressure: 0.10 Torr
layer to remove: 0.05 nm in 10 s
useful rate: 0.0050 nm/s
SUBLIMATION
R T: 4.764 kJ/mol
H/(R T): 62.97; S/R: 24.05
standard free energy H - T S: 185.4 kJ/mol
temperature for 1 bar in this model: 1500 K
monomer pressure: 9.43e-15 Torr
Clapeyron integration: 9.42e-15 Torr
largest emission flux: 1.51e+06 per cm2 per s
volume per AlF3 unit: 0.0465 nm3
largest sublimation rate: 7.02e-10 nm/s
time to lose the layer: 2.26 years
useful rate / sublimation rate: 7.13e+06
temperature for useful rate: 767 K
enthalpy for useful rate at 573 K: 225 kJ/mol
LIGAND EXCHANGE (energy-neutral swaps)
simulated gas exchange constant: 27.00
simulated apparent enthalpy: 100.0 kJ/mol
AlF(CH3)2 pressure: 1.37e-05 Torr
pressure gain over AlF3 monomer: 1.45e+09
largest product monomer flux: 2.30e+15 per cm2 per s
exchange rate ceiling, product monomers only: 0.356 nm/s
monomer ceiling / useful rate: 71.2
efficiency needed for useful rate, product monomers only: 0.0140
tolerable exchange enthalpy, product monomers only: 61.0 kJ/mol
reagent arrival / reagent need at monomer ceiling: 1.1e+04
NEGLECTED EFFECTS (rough parameters)
Al2F6 binding: 210 kJ/mol, 150 J/(mol K)
Al2F6 / AlF3 pressure: 2.6e-06
product pairs / monomers, same binding: 3.7e+03
reagent pair binding: 85 kJ/mol, 175 J/(mol K)
reagent pairs / monomers: 5.4e-06
disorder of 20 kJ/mol: rate times 67
useful / sublimation rate with disorder: 1.1e+05
heat capacity change: -20 J/(mol K)
its pressure factor at 767 K: 0.91
AlF2(CH3) / AlF(CH3)2 pressure: 4.6e-05
every check passed
```
